# Piezoelectricity from Biased Electrostriction, Near and Far from the Curie Point: test program

```python
"""Piezoelectric coefficient of a ferroelectric from biased electrostriction.

Result under test: d33 = 2 Q P chi, chi = dP/dE at constant stress = eps - eps0.
It diverges as (T0-T)^(-1/2) at a second-order Curie point T0, and stays
finite at a first-order transition.
Energy density G = a P^2/2 + b P^4/4 + c P^6/6 - Q sig P^2 - s sig^2/2 - E P
P polarisation (e/A^2), E field (V/A), sig stress (eV/A^3), Q electrostriction
(A^4/e^2), s compliance (A^3/eV), a = alpha (T - T0); A means angstrom.
States are found from minima of G; responses come from finite differences.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

EPS0 = const.epsilon_0 / const.e * 1e-10          # e/(V A)
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
HARTREE = const.physical_constants["Hartree energy in eV"][0]
COMPLIANCE = 1.5                                  # A^3/eV, round


def energy_poly(a, b, c, Q, E=0.0, sig=0.0):
    return np.array([c / 6, 0, b / 4, 0, a / 2 - Q * sig, -E,
                     -COMPLIANCE * sig**2 / 2])


def polar_state(a, b, c, Q, E=0.0, sig=0.0):
    """Largest polarisation at which G has a local minimum."""
    slope = np.polyder(energy_poly(a, b, c, Q, E, sig))
    curvature = np.polyder(slope)
    roots = np.roots(slope)
    real = roots[np.abs(roots.imag) < 1e-9].real
    P = max(p for p in real if np.polyval(curvature, p) > 0)
    for _ in range(3):                            # Newton polish
        P -= np.polyval(slope, P) / np.polyval(curvature, P)
    return P


def responses(a, b, c, Q):
    """P, chi, converse d = dx/dE and direct d = dP/dsig by differences."""
    P = polar_state(a, b, c, Q)
    h = 1e-4 * abs(a) * P
    up, down = (polar_state(a, b, c, Q, E=e) for e in (h, -h))
    chi = (up - down) / (2 * h)
    converse = Q * (up**2 - down**2) / (2 * h)
    k = 1e-4 * abs(a) / (2 * Q)
    direct = (polar_state(a, b, c, Q, sig=k)
              - polar_state(a, b, c, Q, sig=-k)) / (2 * k)
    return P, chi, converse, direct


def close(x, y, tol=1e-6):
    return abs(x - y) <= tol * abs(y)


# ---- Rough room-temperature inputs: Q (A^4/e^2), P (e/A^2), eps_r ----
materials = {"PbTiO3": (23.0, 0.047, 80.0), "BaTiO3": (28.0, 0.016, 170.0)}
small_field = 1e-4
print(f"eps0 = {EPS0:.4e} e/(V A)")
print(f"applied field = {small_field:.0e} V/A")
for name, (Q, P, eps_r) in materials.items():
    chi = EPS0 * (eps_r - 1)
    d = 2 * Q * P * chi
    # Two different energies with the same P and chi must give the same d.
    b4 = 1 / (2 * chi * P**2)
    c6 = 1 / (4 * chi * P**4)
    for landau in ((-b4 * P**2, b4, 0.0, Q), (-c6 * P**4, 0.0, c6, Q)):
        P_num, chi_num, converse, direct = responses(*landau)
        assert close(P_num, P) and close(chi_num, chi)
        assert close(converse, d) and close(direct, d)
    # The same coefficient worked in atomic units, eps0 = 1/(4 pi).
    d_au = 2 * (Q / BOHR**4) * (P * BOHR**2) * (eps_r - 1) / (4 * np.pi)
    assert close(d_au * BOHR / HARTREE, d, 1e-7)
    d_with_eps = 2 * Q * P * EPS0 * eps_r
    print(f"{name} rough inputs: Q = {Q:.0f} A^4/e^2, P = {P:.3f} e/A^2,"
          f" eps_r = {eps_r:.0f}")
    print(f"{name} chi = {chi:.3f} e/(V A)")
    print(f"{name} d33 = {d:.3f} A/V = {100 * d:.0f} pm/V")
    print(f"{name} d33 with eps for chi = {d_with_eps:.3f} A/V"
          f" (excess {100 * (d_with_eps / d - 1):.2f} %)")
    print(f"{name} spontaneous strain = {Q * P**2:.4f}")
    print(f"{name} strain d33*E = {d * small_field:.2e}")

# ---- Round-parameter model with a second-order Curie point ----
alpha, T0, b, Q = 1e-3, 400.0, 400.0, 30.0
print(f"model: alpha = {alpha:.0e} eV A/(e^2 K), T0 = {T0:.0f} K")
print(f"model: b = {b:.0f} eV A^5/e^4, Q = {Q:.0f} A^4/e^2")
print("second order: T0-T (K), P (e/A^2), eps_r, d33 (A/V)")
taus = (100.0, 10.0, 1.0, 0.1)
d_second = []
for tau in taus:
    P, chi, converse, direct = responses(-alpha * tau, b, 0.0, Q)
    assert close(P, np.sqrt(alpha * tau / b))
    assert close(1 / chi, 2 * alpha * tau)
    assert close(converse, Q / np.sqrt(alpha * b * tau))
    assert close(direct, converse)
    d_second.append(converse)
    print(f"  {tau:6.1f}  {P:.5f}  {1 + chi / EPS0:.4g}  {converse:.2f}")
exponent = np.polyfit(np.log(taus), np.log(d_second), 1)[0]
assert abs(exponent + 0.5) < 1e-5
print(f"fitted exponent of d33 in T0-T = {exponent:.4f}")

# Spontaneous strain as minus the stress derivative of the minimum energy.
a100 = -alpha * 100
P100, chi100, d100, _ = responses(a100, b, 0.0, Q)
k = 1e-4 * abs(a100) / (2 * Q)
G_up, G_down = (np.polyval(energy_poly(a100, b, 0.0, Q, sig=z),
                           polar_state(a100, b, 0.0, Q, sig=z))
                for z in (k, -k))
strain100 = Q * P100**2
assert close(-(G_up - G_down) / (2 * k), strain100)

# Clamped response: minimise the energy at fixed axial strain, where
# the elastic part is (strain - Q P^2)^2/(2 s).
a_clamped = a100 - 2 * strain100 * Q / COMPLIANCE
b_clamped = b + 2 * Q**2 / COMPLIANCE
P_cl, chi_cl, _, _ = responses(a_clamped, b_clamped, 0.0, Q)
assert close(P_cl, P100)
assert close(1 / chi_cl, 1 / chi100 + 4 * Q**2 * P100**2 / COMPLIANCE)
print(f"compliance s = {COMPLIANCE} A^3/eV; at T0-T = 100 K:")
print(f"  free chi = {chi100:.3f}, clamped chi = {chi_cl:.3f} e/(V A)")
print(f"  2 Q P chi_clamped = {2 * Q * P100 * chi_cl:.2f} A/V,"
      f" true d33 = {d100:.2f} A/V")

# At T0 the strain is finite, but its slope at zero field is infinite.
print("at T0: field (V/A), strain, strain/field (A/V)")
for E in (1e-4, 1e-5, 1e-6):
    strain = Q * polar_state(0.0, b, 0.0, Q, E=E)**2
    assert close(strain, Q * (E / b)**(2 / 3))
    print(f"  {E:.0e}  {strain:.3e}  {strain / E:.1f}")

# Above T0 the strain is quadratic in a small field, chi = 1/a.
a_para, E_para = alpha * 10, 1e-7
strain_para = Q * polar_state(a_para, b, 0.0, Q, E=E_para)**2
assert close(strain_para, Q * (E_para / a_para)**2, 1e-4)

# ---- First-order transition: b negative, c positive ----
c = 2e6


def transition(b_neg):
    """Coefficient a at which polar and nonpolar minima have equal energy."""
    def gap(a):
        return np.polyval(energy_poly(a, b_neg, c, Q),
                          polar_state(a, b_neg, c, Q)) * 1e6
    limit = b_neg**2 / (4 * c)                    # polar minimum ends here
    return brentq(gap, 0.01 * limit, 0.99 * limit, xtol=1e-15, rtol=1e-13)


print(f"first-order model: c = {c:.0e} eV A^9/e^6, same alpha, T0, Q")
for b_neg in (-400.0, -100.0):
    a_c = transition(b_neg)
    P_c, chi_c, d_c, direct_c = responses(a_c, b_neg, c, Q)
    assert close(a_c, 3 * b_neg**2 / (16 * c))
    assert close(P_c**2, 3 * abs(b_neg) / (4 * c))
    assert close(1 / chi_c, 3 * b_neg**2 / (4 * c))
    assert close(d_c, 4 / np.sqrt(3) * Q * np.sqrt(c) * abs(b_neg)**-1.5)
    assert close(direct_c, d_c)
    print(f"b = {b_neg:.0f} eV A^5/e^4: Tc = {T0 + a_c / alpha:.2f} K,"
          f" P = {P_c:.5f} e/A^2")
    print(f"  at Tc: eps_r = {1 + chi_c / EPS0:.4g}, d33 = {d_c:.2f} A/V")

b_neg = -400.0
a_c = transition(b_neg)
d_limit = responses(a_c, b_neg, c, Q)[2]
print("first order, b = -400: Tc-T (K), P (e/A^2), eps_r, d33 (A/V)")
previous = 0.0
for tau in taus:
    a = a_c - alpha * tau
    P, chi, d, _ = responses(a, b_neg, c, Q)
    assert np.polyval(energy_poly(a, b_neg, c, Q), P) < 0
    assert close(d, 2 * Q * P * chi)
    assert previous < d < d_limit
    previous = d
    print(f"  {tau:6.1f}  {P:.5f}  {1 + chi / EPS0:.4g}  {d:.2f}")

print("success")
```

Running it gives:

```
eps0 = 5.5263e-03 e/(V A)
applied field = 1e-04 V/A
PbTiO3 rough inputs: Q = 23 A^4/e^2, P = 0.047 e/A^2, eps_r = 80
PbTiO3 chi = 0.437 e/(V A)
PbTiO3 d33 = 0.944 A/V = 94 pm/V
PbTiO3 d33 with eps for chi = 0.956 A/V (excess 1.27 %)
PbTiO3 spontaneous strain = 0.0508
PbTiO3 strain d33*E = 9.44e-05
BaTiO3 rough inputs: Q = 28 A^4/e^2, P = 0.016 e/A^2, eps_r = 170
BaTiO3 chi = 0.934 e/(V A)
BaTiO3 d33 = 0.837 A/V = 84 pm/V
BaTiO3 d33 with eps for chi = 0.842 A/V (excess 0.59 %)
BaTiO3 spontaneous strain = 0.0072
BaTiO3 strain d33*E = 8.37e-05
model: alpha = 1e-03 eV A/(e^2 K), T0 = 400 K
model: b = 400 eV A^5/e^4, Q = 30 A^4/e^2
second order: T0-T (K), P (e/A^2), eps_r, d33 (A/V)
   100.0  0.01581  905.8  4.74
    10.0  0.00500  9049  15.00
     1.0  0.00158  9.048e+04  47.43
     0.1  0.00050  9.048e+05  150.00
fitted exponent of d33 in T0-T = -0.5000
compliance s = 1.5 A^3/eV; at T0-T = 100 K:
  free chi = 5.000, clamped chi = 1.250 e/(V A)
  2 Q P chi_clamped = 1.19 A/V, true d33 = 4.74 A/V
at T0: field (V/A), strain, strain/field (A/V)
  1e-04  1.191e-03  11.9
  1e-05  2.565e-04  25.6
  1e-06  5.526e-05  55.3
first-order model: c = 2e+06 eV A^9/e^6, same alpha, T0, Q
b = -400 eV A^5/e^4: Tc = 415.00 K, P = 0.01225 e/A^2
  at Tc: eps_r = 3017, d33 = 12.25 A/V
b = -100 eV A^5/e^4: Tc = 400.94 K, P = 0.00612 e/A^2
  at Tc: eps_r = 4.825e+04, d33 = 97.98 A/V
first order, b = -400: Tc-T (K), P (e/A^2), eps_r, d33 (A/V)
   100.0  0.01814  300.9  1.80
    10.0  0.01366  1401  6.34
     1.0  0.01244  2669  11.01
     0.1  0.01227  2977  12.11
success
```
